\section*{Discrete energy balance for heat generation}

In a steady, isothermal drift-diffusion solution on a box mesh, the heat generated on the edges and the heat generated by recombination in the boxes add up to the electrical power entering the contacts. The edge heat in this statement is formed with the quasi-Fermi potential of each carrier. We derive the balance, show that none of its heat terms is negative, and evaluate it for a model 4H-SiC diode under surge current.

\subsection*{Premises and conventions}

\textbf{Carriers.} The device is one semiconductor with intrinsic density $n_i$, in a steady state at a uniform temperature $T$. The elementary charge is $q>0$ and the thermal voltage is $U_T=k_BT/q$. Boltzmann statistics relate the electron and hole densities to the electrostatic potential $\psi$ and the quasi-Fermi potentials $\phi_n$, $\phi_p$:
\begin{equation}
n=n_i\,e^{(\psi-\phi_n)/U_T},\qquad p=n_i\,e^{(\phi_p-\psi)/U_T}.
\label{eq:dens}
\end{equation}
In this convention the electrochemical potential is $-q\phi_n$ per electron and $+q\phi_p$ per hole.

\textbf{Transport.} The conventional current densities, with positive mobilities $\mu_n$ and $\mu_p$, are
\begin{equation}
\mathbf J_n=-q\mu_n n\nabla\phi_n,\qquad \mathbf J_p=-q\mu_p p\nabla\phi_p,
\label{eq:J}
\end{equation}
and they obey the continuity equations
\begin{equation}
\nabla\cdot\mathbf J_n=qR,\qquad \nabla\cdot\mathbf J_p=-qR.
\label{eq:cont}
\end{equation}
The net recombination rate has the form
\begin{equation}
R=\kappa\,(np-n_i^2)=\kappa\,n_i^2\left[e^{(\phi_p-\phi_n)/U_T}-1\right],
\label{eq:R}
\end{equation}
where $\kappa>0$ may depend on $n$ and $p$. There is no other source of carriers.

\textbf{Boundary.} The surface consists of ideal ohmic contacts, numbered by $m$ and held at voltages $U_m$, and of insulating parts through which neither carrier flows. Let $N$ be the density of ionised donors minus that of ionised acceptors, with a uniform value $N_m$ on contact $m$. At a contact the carriers are in equilibrium with the electrode and the semiconductor is neutral, $n-p=N_m$. With \eqref{eq:dens} this gives
\begin{equation}
\phi_n=\phi_p=U_m,\qquad \psi=U_m+\psi^0_m,\qquad
\psi^0_m=U_T\,\mathrm{arsinh}\frac{N_m}{2n_i}.
\label{eq:contact}
\end{equation}

\textbf{Mesh.} Each node $K$ owns a Voronoi box of volume $V_K$. Two nodes are neighbours, $L\sim K$, if their boxes share a face of area $A_{KL}>0$. The edge joining them has length $h_{KL}$ and is normal to that face. The mesh is connected. Nodes whose boxes touch contact $m$ lie on it, obey \eqref{eq:contact} and form the set $\mathcal C_m$; no box touches two contacts. The remaining nodes are called free and form the set $\mathcal F$. A sum over edges, written $\sum_{KL}$, counts each edge once.

\subsection*{Step 1: the box equations}

Let $I^n_{KL}$ and $I^p_{KL}$ be the conventional currents that electrons and holes carry from box $K$ into box $L$. What leaves one box through a face enters the other, so we require
\begin{equation}
I^n_{LK}=-I^n_{KL},\qquad I^p_{LK}=-I^p_{KL}.
\label{eq:anti}
\end{equation}
Integrate \eqref{eq:cont} over a free box and apply Gauss's theorem. Insulating faces contribute nothing, and the volume integral of $R$ is represented by $R_KV_K$. The discrete continuity equations are then $f^n_K=f^p_K=0$ for $K\in\mathcal F$, with the residuals
\begin{equation}
f^n_K=\sum_{L\sim K}I^n_{KL}-qR_KV_K,\qquad
f^p_K=\sum_{L\sim K}I^p_{KL}+qR_KV_K.
\label{eq:res}
\end{equation}
The Poisson equation, with permittivity $\varepsilon$ and zero normal field on the insulating surface, becomes in the same way
\begin{equation}
\sum_{L\sim K}\frac{\varepsilon A_{KL}}{h_{KL}}(\psi_K-\psi_L)=q\,(p_K-n_K+N_K)\,V_K.
\label{eq:poisson}
\end{equation}

By \eqref{eq:cont} the total current has no divergence. The current that enters a contact box from its electrode therefore equals the current that leaves through its other faces. We accordingly define the terminal currents, positive into the device, and the electrical power as
\begin{equation}
I_m=\sum_{K\in\mathcal C_m}\;\sum_{L\sim K}\left(I^n_{KL}+I^p_{KL}\right),\qquad
P=\sum_m U_mI_m.
\label{eq:P}
\end{equation}

\subsection*{Step 2: the edge currents}

We use the Scharfetter--Gummel premises: along one edge the current densities and mobilities are constant and $\psi$ is linear. Let $x$ run from $K$ to $L$ and put $\delta=\delta_{KL}=(\psi_L-\psi_K)/U_T$. By \eqref{eq:dens} and \eqref{eq:J}, the electron current density along the edge satisfies
\begin{equation}
J_n\,e^{-\psi/U_T}=q\mu_nU_Tn_i\,\frac{d}{dx}e^{-\phi_n/U_T}.
\label{eq:slot}
\end{equation}
The right side is a derivative. To integrate the left side we need
\begin{equation}
\int_0^{h_{KL}}e^{-\psi/U_T}\,dx=\frac{h_{KL}\,e^{-\psi_K/U_T}}{B(-\delta)},\qquad
B(\delta)=\frac{\delta}{e^\delta-1}.
\end{equation}
The Bernoulli function $B$, with $B(0)=1$, is positive for every real argument and satisfies
\begin{equation}
B(-\delta)=e^{\delta}B(\delta)=B(\delta)+\delta.
\label{eq:B}
\end{equation}
Integrate \eqref{eq:slot}, solve for $J_n$ and multiply by $A_{KL}$. For holes do the same with the signs of both exponents, and of the right side, reversed. With $G^{n,p}_{KL}=q\mu_{n,p}U_TA_{KL}/h_{KL}$, which is positive and symmetric in $K$ and $L$, the results are
\begin{equation}
\begin{aligned}
I^n_{KL}&=G^n_{KL}\,n_K\,B(-\delta)\left[e^{(\phi_{n,K}-\phi_{n,L})/U_T}-1\right],\\
I^p_{KL}&=G^p_{KL}\,p_K\,B(\delta)\left[1-e^{-(\phi_{p,K}-\phi_{p,L})/U_T}\right].
\end{aligned}
\label{eq:sgphi}
\end{equation}
Using \eqref{eq:dens} and \eqref{eq:B}, we can write them in terms of densities:
\begin{equation}
\begin{aligned}
I^n_{KL}&=G^n_{KL}\left[n_LB(\delta)-n_KB(-\delta)\right],\\
I^p_{KL}&=G^p_{KL}\left[p_KB(\delta)-p_LB(-\delta)\right].
\end{aligned}
\label{eq:sg}
\end{equation}
Exchanging $K$ and $L$ reverses $\delta$ and changes the sign of both brackets, so \eqref{eq:anti} holds.

\subsection*{Step 3: the heat terms}

We define heat generation as the free energy that the carriers dissipate per unit time. Holes pass from $K$ to $L$ at the rate $I^p_{KL}/q$, and each loses $q(\phi_{p,K}-\phi_{p,L})$. Electrons pass at the rate $-I^n_{KL}/q$, and each loses $-q(\phi_{n,K}-\phi_{n,L})$. The two minus signs cancel, so the edge heat has the same form for both carriers:
\begin{equation}
H^n_{KL}=I^n_{KL}(\phi_{n,K}-\phi_{n,L}),\qquad
H^p_{KL}=I^p_{KL}(\phi_{p,K}-\phi_{p,L}).
\label{eq:Hedge}
\end{equation}
Both factors change sign when the edge is reversed, so these terms do not depend on its orientation. Since $d\phi_n/dx=-J_n/(q\mu_nn)$ with $J_n$ constant, the electron term equals the Joule integral over the density profile of the edge,
\begin{equation}
H^n_{KL}=A_{KL}\int_0^{h_{KL}}\frac{J_n^2}{q\mu_n\,n(x)}\,dx,
\end{equation}
and likewise for holes.

A recombination event removes one electron and one hole and releases the sum of their electrochemical potentials, $q(\phi_p-\phi_n)$. The recombination heat of a box is thus
\begin{equation}
H^R_K=qR_KV_K\,(\phi_{p,K}-\phi_{n,K}).
\label{eq:Hrec}
\end{equation}
It vanishes in contact boxes by \eqref{eq:contact}, so its sum over all boxes equals its sum over the free ones. The totals are
\begin{equation}
H_{\mathrm{edge}}=\sum_{KL}\left(H^n_{KL}+H^p_{KL}\right),\qquad
H_{\mathrm{rec}}=\sum_KH^R_K.
\end{equation}

\subsection*{Step 4: summation by parts}

Let $X_{KL}=-X_{LK}$ be any antisymmetric edge quantity and $u_K$ any nodal quantity. Each edge contributes $X_{KL}(u_K-u_L)=u_KX_{KL}+u_LX_{LK}$, one term for each of its ends. Collecting these terms node by node gives
\begin{equation}
\sum_{KL}X_{KL}\,(u_K-u_L)=\sum_Ku_K\sum_{L\sim K}X_{KL}.
\label{eq:sbp}
\end{equation}
For $u_K=1$ and $X=I^n+I^p$ the left side is zero. On the right, the contact nodes give the terminal currents and the free nodes give the residuals, in whose sum the recombination cancels:
\begin{equation}
\sum_mI_m=-\sum_{K\in\mathcal F}\left(f^n_K+f^p_K\right).
\label{eq:kirchhoff}
\end{equation}
For a solution the terminal currents therefore sum to zero, and $P$ does not change when a constant is added to all voltages.

\subsection*{Step 5: the balance}

Apply \eqref{eq:sbp} once with $(X,u)=(I^n,\phi_n)$ and once with $(I^p,\phi_p)$, and add:
\begin{equation}
H_{\mathrm{edge}}=\sum_K\Bigl[\phi_{n,K}\sum_{L\sim K}I^n_{KL}+\phi_{p,K}\sum_{L\sim K}I^p_{KL}\Bigr].
\label{eq:split}
\end{equation}
At a node of contact $m$ both quasi-Fermi potentials equal $U_m$, which factors out. By \eqref{eq:P} the nodes of that contact contribute $U_mI_m$, and all contacts together contribute $P$. At a free node we take the inner sums from \eqref{eq:res}, and the bracket becomes
\begin{equation}
\begin{aligned}
&\phi_{n,K}\left(qR_KV_K+f^n_K\right)+\phi_{p,K}\left(-qR_KV_K+f^p_K\right)\\
&\qquad=-H^R_K+\phi_{n,K}f^n_K+\phi_{p,K}f^p_K.
\end{aligned}
\end{equation}
Inserting both contributions in \eqref{eq:split} gives, for any nodal values that obey the contact conditions,
\begin{equation}
H_{\mathrm{edge}}+H_{\mathrm{rec}}-P=\sum_{K\in\mathcal F}\left(\phi_{n,K}f^n_K+\phi_{p,K}f^p_K\right).
\label{eq:defect}
\end{equation}
For a solution of the discrete continuity equations the right side vanishes. This is the discrete energy balance:
\begin{equation}
\boxed{\begin{aligned}
&\sum_{KL}\left[I^n_{KL}(\phi_{n,K}-\phi_{n,L})+I^p_{KL}(\phi_{p,K}-\phi_{p,L})\right]\\
&\qquad+\sum_KqR_KV_K\,(\phi_{p,K}-\phi_{n,K})=\sum_mU_mI_m.
\end{aligned}}
\label{eq:balance}
\end{equation}
The proof used the antisymmetry \eqref{eq:anti}, the steady box equations with insulating outer faces, and the contact condition on $\phi_n$ and $\phi_p$. It used neither the Poisson equation nor the size of the boxes. The balance therefore holds on a coarse mesh as well as on a fine one, and its closure says nothing about the discretisation error of $P$.

For an unconverged iterate, \eqref{eq:defect} bounds the mismatch by the largest magnitude of a quasi-Fermi potential times $\sum_{K\in\mathcal F}(|f^n_K|+|f^p_K|)$. Residuals of opposite sign can cancel in \eqref{eq:defect}, so closure is necessary for convergence but not sufficient.

\subsection*{Consequences}

\textbf{No heat term is negative.} In \eqref{eq:sgphi} the prefactors are positive and each bracket has the sign of the corresponding difference $\phi_K-\phi_L$. Hence $H^n_{KL}\ge0$ and $H^p_{KL}\ge0$, with equality when that difference is zero and not otherwise. By \eqref{eq:R}, $R_K$ has the sign of $\phi_{p,K}-\phi_{n,K}$, so $H^R_K\ge0$ as well. Every discrete solution thus has $P\ge0$. If all contacts are at one voltage, \eqref{eq:kirchhoff} gives $P=0$ and each term must vanish. On the connected mesh both quasi-Fermi potentials then equal that voltage at every node, and no edge carries current.

\textbf{A heat source for each box.} Assign half of each edge term to either end:
\begin{equation}
Q_K=H^R_K+\frac12\sum_{L\sim K}\left(H^n_{KL}+H^p_{KL}\right).
\label{eq:Q}
\end{equation}
Then $Q_K\ge0$, and $\sum_KQ_K=P$ when the contact boxes are included. Define also the antisymmetric power flow through a face,
\begin{equation}
S_{KL}=I^n_{KL}\frac{\phi_{n,K}+\phi_{n,L}}{2}+I^p_{KL}\frac{\phi_{p,K}+\phi_{p,L}}{2}.
\end{equation}
Writing each mean as $\phi_K-(\phi_K-\phi_L)/2$ and using the box equations gives $\sum_{L\sim K}S_{KL}=-Q_K$ for every free node. The heat of a free box is the net power that flows into it.

\textbf{The electrostatic potential gives a different sum.} The discrete form of the integral of $(\mathbf J_n+\mathbf J_p)\cdot(-\nabla\psi)$ is
\begin{equation}
W=\sum_{KL}W_{KL},\qquad W_{KL}=\left(I^n_{KL}+I^p_{KL}\right)(\psi_K-\psi_L).
\end{equation}
Apply \eqref{eq:sbp} with $u=\psi$. The free nodes drop out, because the total current leaving each of them is zero, and \eqref{eq:contact} leaves $W=P+\sum_m\psi^0_mI_m$. Consider a diode with current $I$ entering the anode, anode voltage $U$ relative to the cathode, and built-in voltage $U_{bi}=\psi^0_{\mathrm{cathode}}-\psi^0_{\mathrm{anode}}$. For it,
\begin{equation}
W=I\,(U-U_{bi})=P-I\,U_{bi}.
\label{eq:W}
\end{equation}
Under forward current, $W$ falls short of the dissipated power by $IU_{bi}$ on any mesh.

\subsection*{Illustration: a 4H-SiC diode under surge current}

\textbf{Model.} A p--i--n diode carries a surge current $I=100\,\mathrm A$, treated as steady with the lattice held at $T=300\,\mathrm K$. For the band gap we adopt the compiled value for 4H-SiC, $E_g=3.26\,\mathrm{eV}$ (Deguchi 2016, temperature not stated). The following parameters are assumed, so the results belong to this discrete model:
\begin{itemize}
\item five nodes $K=0,\dots,4$ on a line, with spacing $h=20\,\mu\mathrm m$ and cross-section $A=0.05\,\mathrm{cm^2}$;
\item net doping $-N_c$ at the anode node $0$, $+N_c$ at the cathode node $4$ and zero at the three free nodes, with $N_c=10^{19}\,\mathrm{cm^{-3}}$;
\item one mobility for both carriers, $\mu=200\,\mathrm{cm^2/(V\,s)}$;
\item one effective density of states for both bands, $N_s=2 \times 10^{19}\,\mathrm{cm^{-3}}$;
\item Shockley--Read--Hall recombination, $\kappa=1/[\tau(n+p+2n_i)]$, with $\tau=500\,\mathrm{ns}$;
\item neutral boxes, that is, \eqref{eq:poisson} with $\varepsilon=0$, which leaves the proof of \eqref{eq:balance} untouched.
\end{itemize}
The current density is $2000\,\mathrm{A/cm^2}$. The intrinsic density is $n_i=N_se^{-E_g/2k_BT}=8.28 \times 10^{-9}\,\mathrm{cm^{-3}}$, and $U_{bi}=3.224\,\mathrm V$.

\textbf{Solution.} Neutrality gives $n_K=p_K=c_K$ at the free nodes, and hence $R_K=(c_K-n_i)/2\tau$. At the contacts the majority and minority densities are $c_+=N_c/2+\sqrt{N_c^2/4+n_i^2}$ and $c_-=n_i^2/c_+$. Divide all currents by $G=q\mu U_TA/h$, writing $j=I/G$ and $j^{n,p}_{KL}=I^{n,p}_{KL}/G$. With $V_K=Ah$, the recombination current of a free box becomes $a(c_K-n_i)$, where $a=h^2/(2\tau\mu U_T)=0.774$.

We seek a solution that is symmetric under reflection about node $2$ combined with the exchange of electrons and holes: $c_1=c_3$, $\delta_{12}=\delta_{23}=\delta$ and $\delta_{01}=\delta_{34}=\eta$. By \eqref{eq:sg}, $j^n_{12}=j^p_{23}$, $j^n_{01}=j^p_{34}$, and likewise with the carriers exchanged. The equations at node $1$ then follow from those at node $3$. Every edge carries the total current $j$, so the box equations at nodes $2$ and $3$ give
\begin{equation}
j^{n,p}_{23}=\frac{j\pm a(c_2-n_i)}{2},\qquad
j^{n,p}_{34}=j^{n,p}_{23}\pm a(c_3-n_i),
\label{eq:jj}
\end{equation}
with the upper sign for electrons. On edge $23$, the sum and difference of the two currents \eqref{eq:sg} are
\begin{equation}
j=-\delta\,(c_2+c_3),\qquad a(c_2-n_i)=(c_3-c_2)\,\delta\coth\frac{\delta}{2},
\end{equation}
from which
\begin{equation}
c_2=\frac{a\,n_i-j\coth(\delta/2)}{a+2\delta\coth(\delta/2)},\qquad c_3=-\frac{j}{\delta}-c_2.
\label{eq:cc}
\end{equation}
On edge $34$, put $b=B(\eta)$ and $B(-\eta)=b+\eta$. Then \eqref{eq:sg} reads $j^n_{34}=(c_+-c_3)b-c_3\eta$ and $j^p_{34}=(c_3-c_-)b-c_-\eta$. This pair is linear in $b$ and $\eta$, with the solution
\begin{equation}
b=\frac{c_3\,j^p_{34}-c_-\,j^n_{34}}{c_3^2-n_i^2},\qquad
\eta=\frac{(c_+-c_3)\,j^p_{34}-(c_3-c_-)\,j^n_{34}}{c_3^2-n_i^2}.
\label{eq:beta}
\end{equation}
Through \eqref{eq:cc}, \eqref{eq:jj} and \eqref{eq:beta}, the condition $b=B(\eta)$ is one equation for $\delta$. It has the root $\delta=-1.904$, with $\eta=0.910$, $c_2=1.10 \times 10^{18}\,\mathrm{cm^{-3}}$ and $c_3=1.43 \times 10^{18}\,\mathrm{cm^{-3}}$.

With the cathode at zero, \eqref{eq:contact} fixes $\psi_4$, the steps $\eta$ and $\delta$ fix the other $\psi_K$, and \eqref{eq:dens} gives the quasi-Fermi potentials. The anode voltage is $U=U_{bi}-2U_T(\delta+\eta)=3.2756\,\mathrm V$. The box terms follow from \eqref{eq:Hrec} and \eqref{eq:Q}, the edge terms from \eqref{eq:sgphi} and \eqref{eq:Hedge}.

\begin{center}
\begin{tabular}{cccccc}
\hline
Node & $\psi$ (V) & $\phi_n$ (V) & $\phi_p$ (V) & $H^R_K$ (W) & $Q_K$ (W)\\
\hline
0 & $1.6635$ & $3.2756$ & $3.2756$ & $0$ & $29.77$\\
1 & $1.6870$ & $0.1252$ & $3.2489$ & $71.74$ & $104.03$\\
2 & $1.6378$ & $0.0827$ & $3.1929$ & $54.91$ & $59.95$\\
3 & $1.5886$ & $0.0267$ & $3.1504$ & $71.74$ & $104.03$\\
4 & $1.6121$ & $0$ & $0$ & $0$ & $29.77$\\
\hline
\end{tabular}
\end{center}

\begin{center}
\begin{tabular}{cccccc}
\hline
Edge & $I^n$ (A) & $I^p$ (A) & $H^n$ (W) & $H^p$ (W) & $W_{KL}$ (W)\\
\hline
01 & $18.21$ & $81.79$ & $57.36$ & $2.18$ & $-2.35$\\
12 & $41.17$ & $58.83$ & $1.75$ & $3.30$ & $4.92$\\
23 & $58.83$ & $41.17$ & $3.30$ & $1.75$ & $4.92$\\
34 & $81.79$ & $18.21$ & $2.18$ & $57.36$ & $-2.35$\\
\hline
\end{tabular}
\end{center}

\textbf{Balance.} The edges generate $H_{\mathrm{edge}}=129.17\,\mathrm W$ and the boxes $H_{\mathrm{rec}}=198.39\,\mathrm W$. Their sum, $327.56\,\mathrm W$, equals the terminal power $UI=327.56\,\mathrm W$, as \eqref{eq:balance} requires. Electrons reaching the anode and holes reaching the cathode supply $89\,\%$ of the edge heat, because their quasi-Fermi potentials change by $3.15\,\mathrm V$ across the last edge to meet the contact condition.

The electrostatic terms $W_{KL}$ are negative on the two outer edges and add up to $W=5.14\,\mathrm W$. In agreement with \eqref{eq:W}, a heat source built from them would miss $IU_{bi}=322.42\,\mathrm W$ of the power that the model diode dissipates.